# Gauss-Hermite DVR from the truncated position matrix, and its non-variational energies: verification in Python

```python
# Result under test: diagonalizing the position matrix X truncated to N
# harmonic-oscillator functions gives the Gauss-Hermite nodes and weights,
# exact through polynomial degree 2N-1 and no further. The DVR Hamiltonian
# P T P + V(X) differs from the projected Hamiltonian P H P by
# Delta = P V P - V(X), so its eigenvalues need not be upper bounds.
# Units: hbar = m = omega = 1 (energy in hbar*omega, length in sqrt(hbar/(m omega))).
# P: projector on the first N oscillator functions; T = p^2/2; V: potential.
import numpy as np
from math import factorial, pi, sqrt
from numpy.polynomial import hermite as herm
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_hermite


def hermite_coefficients(n):
    c = np.zeros(n + 1)
    c[n] = 1 / sqrt(2.0**n * factorial(n) * sqrt(pi))
    return c


def phi(n, x):
    return herm.hermval(x, hermite_coefficients(n)) * np.exp(-x**2 / 2)


def phi_slope(n, x):
    c = hermite_coefficients(n)
    return (herm.hermval(x, herm.hermder(c))
            - x * herm.hermval(x, c)) * np.exp(-x**2 / 2)


# Matrix elements from their definition, by integration on a dense grid
grid = np.linspace(-15, 15, 6001)
step = grid[1] - grid[0]
NBIG = 40
basis = np.array([phi(n, grid) for n in range(NBIG)])
slopes = np.array([phi_slope(n, grid) for n in range(NBIG)])
T_int = 0.5 * step * slopes @ slopes.T


def integrated(values):
    return step * (basis * values) @ basis.T


x1_int, x2_int, x4_int = (integrated(grid**k) for k in (1, 2, 4))


def position_matrix(N):
    b = np.sqrt(np.arange(1, N) / 2)
    return np.diag(b, 1) + np.diag(b, -1)


def kinetic_matrix(N):
    n = np.arange(N)
    T = np.diag((2 * n + 1) / 4.0)
    for j in range(N - 2):
        T[j, j + 2] = T[j + 2, j] = -sqrt((j + 1) * (j + 2)) / 4
    return T


def dvr(N):
    nodes, U = np.linalg.eigh(position_matrix(N))
    U = U * np.sign(U[0])
    return nodes, U, sqrt(pi) * U[0]**2


assert np.allclose(position_matrix(20), x1_int[:20, :20], atol=1e-10)
assert np.allclose(kinetic_matrix(20), T_int[:20, :20], atol=1e-9)

# Nodes, weights, eigenvectors and quadrature degree
for N in (2, 3, 4, 5, 8):
    nodes, U, w = dvr(N)
    scan = np.linspace(-6, 6, 1200)
    h = eval_hermite(N, scan)
    zeros = [brentq(lambda x: eval_hermite(N, x), scan[i], scan[i + 1],
                    xtol=1e-14) for i in range(len(scan) - 1) if h[i] * h[i + 1] < 0]
    assert len(zeros) == N and np.allclose(nodes, zeros, atol=1e-10)
    for a in range(N):
        cardinal = np.ones_like(grid)
        for b in range(N):
            if b != a:
                cardinal *= (grid - nodes[b]) / (nodes[a] - nodes[b])
        assert abs(step * np.sum(cardinal * np.exp(-grid**2)) - w[a]) < 1e-9
    W = w * np.exp(nodes**2)
    assert np.allclose(W, 1 / (N * phi(N - 1, nodes)**2), rtol=1e-9)
    values = np.array([phi(n, nodes) for n in range(N)])
    assert np.allclose(W, 1 / np.sum(values**2, axis=0), rtol=1e-9)
    assert np.allclose(U, np.sqrt(W) * values, atol=1e-10)
    assert np.allclose(U.T @ values, np.diag(1 / np.sqrt(W)), atol=1e-9)
    for k in range(2 * N + 1):
        exact = step * np.sum((grid + 1)**k * np.exp(-grid**2))
        deficit = exact - np.sum(w * (nodes + 1)**k)
        expected = factorial(N) * sqrt(pi) / 2**N if k == 2 * N else 0.0
        assert abs(deficit - expected) < 1e-10 * max(1, exact)

# Missing parts of x^2 and x^4, and the harmonic DVR spectrum
for N in range(1, 13):
    X = position_matrix(N)
    d2 = x2_int[:N, :N] - X @ X
    form2 = np.zeros((N, N))
    form2[-1, -1] = N / 2
    assert np.allclose(d2, form2, atol=1e-9)
    d4 = x4_int[:N, :N] - np.linalg.matrix_power(X, 4)
    form4 = np.zeros((N, N))
    form4[-1, -1] = N * (4 * N - 1) / 4
    if N >= 2:
        form4[-2, -2] = N * (N - 1) / 4
    if N >= 3:
        form4[-1, -3] = form4[-3, -1] = N * sqrt((N - 1) * (N - 2)) / 4
        ev = np.linalg.eigvalsh(d4)
        assert ev[0] < -1e-3 and ev[-1] > 1e-3
    assert np.allclose(d4, form4, atol=1e-8)
    levels = np.linalg.eigvalsh(T_int[:N, :N] + X @ X / 2)
    predicted = np.sort(np.append(np.arange(N - 1) + 0.5, 0.75 * N - 0.5))
    assert np.allclose(levels, predicted, atol=1e-9)
    assert np.all(levels <= np.arange(N) + 0.5 + 1e-9)

# Anharmonic oscillator: reference by basis and by finite differences
lam = 0.1


def potential(x):
    return x**2 / 2 + lam * x**4


def finite_difference_energy(h):
    x = np.arange(-8, 8 + h / 2, h)
    return eigh_tridiagonal(1 / h**2 + potential(x),
                            np.full(len(x) - 1, -0.5 / h**2),
                            eigvals_only=True, select='i', select_range=(0, 0))[0]


V_int = integrated(potential(grid))
E_ref = np.linalg.eigvalsh(T_int + V_int)[0]
E_fd = (4 * finite_difference_energy(0.01) - finite_difference_energy(0.02)) / 3
assert abs(E_ref - E_fd) < 1e-7

table = {}
for N in list(range(1, 13)) + [16, 20]:
    nodes, U, w = dvr(N)
    V_dvr = (U * potential(nodes)) @ U.T
    e_d, c_d = np.linalg.eigh(kinetic_matrix(N) + V_dvr)
    e_v = np.linalg.eigvalsh(T_int[:N, :N] + V_int[:N, :N])
    c = c_d[:, 0]
    correction = c @ (V_int[:N, :N] - V_dvr) @ c
    assert e_v[0] > E_fd - 1e-7
    assert e_d[0] + correction > E_fd - 1e-7
    table[N] = (e_d[0], e_v[0], correction)
assert table[1][0] < E_fd and table[2][0] < E_fd - 0.01
assert table[3][0] > table[3][1] > E_fd
assert abs(table[2][0] - (0.5 + lam / 4)) < 1e-10
assert abs(table[2][1] - (0.5 + 3 * lam / 4)) < 1e-9
assert abs(table[20][0] - E_fd) < 1e-4

# Same functions and kinetic matrix, potential integrated with M points
N = 4
cure = {}
for M in (N, N + 1, N + 2):
    nodes, U, w = dvr(M)
    rows = U[:N]
    V_M = (rows * potential(nodes)) @ rows.T
    error = V_int[:N, :N] - V_M
    cure[M] = (np.linalg.eigvalsh(kinetic_matrix(N) + V_M)[0],
               np.max(np.abs(error)))
    if M == N + 1:
        single = np.zeros((N, N))
        single[-1, -1] = lam * N * (N + 1) / 4
        assert np.allclose(error, single, atol=1e-9)
assert cure[N][1] > 0.1 and cure[N + 1][1] > 0.1 and cure[N + 2][1] < 1e-9
assert abs(cure[N + 2][0] - table[N][1]) < 1e-9

# Numbers for the text
nodes, U, w = dvr(N)
print("Lengths in sqrt(hbar/(m omega)), energies in hbar*omega")
print("N=4 off-diagonal elements of X:",
      np.round(np.diag(position_matrix(N), 1), 6))
for a in range(N):
    print(f"N=4 node {nodes[a]:+.6f}  weight w {w[a]:.6f}"
          f"  W {w[a] * np.exp(nodes[a]**2):.6f}")
for k in (6, 7, 8):
    exact = step * np.sum((grid + 1)**k * np.exp(-grid**2))
    q = np.sum(w * (nodes + 1)**k)
    print(f"(x+1)^{k}: integral {exact:.6f}  4-point sum {q:.6f}"
          f"  deficit {abs(exact - q):.6f}")
print(f"N! sqrt(pi)/2^N for N=4: {factorial(N) * sqrt(pi) / 2**N:.6f}")
X = position_matrix(N)
print("N=4 harmonic DVR levels:",
      np.round(np.linalg.eigvalsh(kinetic_matrix(N) + X @ X / 2), 6))
print("exact harmonic levels:  ", np.arange(N) + 0.5)
d4 = x4_int[:N, :N] - np.linalg.matrix_power(X, 4)
print("N=4 eigenvalues of Delta for x^4:",
      np.round(np.linalg.eigvalsh(d4), 4) + 0.0)
print(f"quartic coefficient lambda = {lam}")
print(f"reference ground energy, 40 functions: {E_ref:.8f}")
print(f"reference, finite differences:         {E_fd:.8f}")
print("N, E_DVR, E_variational, E_DVR-E_ref, c.Delta.c")
for n, (ed, ev, corr) in table.items():
    print(f"{n:2d}  {ed:.8f}  {ev:.8f}  {ed - E_ref:+.2e}  {corr:+.2e}")
print("N=4 functions, M-point potential: M, ground energy, largest element error")
for M, (e, err) in cure.items():
    print(f"{M}  {e:.8f}  {err:.6f}")
print("all good")
```

Running it gives:

```
Lengths in sqrt(hbar/(m omega)), energies in hbar*omega
N=4 off-diagonal elements of X: [0.707107 1.       1.224745]
N=4 node -1.650680  weight w 0.081313  W 1.240226
N=4 node -0.524648  weight w 0.804914  W 1.059964
N=4 node +0.524648  weight w 0.804914  W 1.059964
N=4 node +1.650680  weight w 0.081313  W 1.240226
(x+1)^6: integral 38.329315  4-point sum 38.329315  deficit 0.000000
(x+1)^7: integral 90.173590  4-point sum 90.173590  deficit 0.000000
(x+1)^8: integral 224.326191  4-point sum 221.667510  deficit 2.658681
N! sqrt(pi)/2^N for N=4: 2.658681
N=4 harmonic DVR levels: [0.5 1.5 2.5 2.5]
exact harmonic levels:   [0.5 1.5 2.5 3.5]
N=4 eigenvalues of Delta for x^4: [-0.3899  0.      3.     15.3899]
quartic coefficient lambda = 0.1
reference ground energy, 40 functions: 0.55914633
reference, finite differences:         0.55914633
N, E_DVR, E_variational, E_DVR-E_ref, c.Delta.c
 1  0.25000000  0.57500000  -3.09e-01  +3.25e-01
 2  0.52500000  0.57500000  -3.41e-02  +5.00e-02
 3  0.56656315  0.55956491  +7.42e-03  -6.87e-03
 4  0.55780601  0.55956491  -1.34e-03  +1.96e-03
 5  0.55821252  0.55938559  -9.34e-04  +2.74e-03
 6  0.55936224  0.55938559  +2.16e-04  +2.64e-05
 7  0.55901288  0.55916595  -1.33e-04  +3.37e-04
 8  0.55913399  0.55916595  -1.23e-05  +3.66e-05
 9  0.55915199  0.55914665  +5.67e-06  -3.58e-06
10  0.55914355  0.55914665  -2.78e-06  +3.61e-06
11  0.55914630  0.55914661  -2.55e-08  +1.54e-06
12  0.55914660  0.55914661  +2.72e-07  +9.27e-09
16  0.55914632  0.55914633  -8.29e-09  +1.63e-08
20  0.55914633  0.55914633  +2.12e-10  +2.88e-13
N=4 functions, M-point potential: M, ground energy, largest element error
4  0.55780601  2.500000
5  0.55956491  0.500000
6  0.55956491  0.000000
all good
```
